# Vortex Interaction in a Thin Superconducting Film: The Pearl Length: a program that tests the result

```python
# Result under test: two like vortices in an isolated superconducting film of
# thickness d << lambda interact with energy U(r) = U0*u(r/L), where
#   L  = 2*lambda^2/d             (Pearl length)
#   U0 = Phi0^2/(pi*mu0*L)        (energy scale)
#   u(x) = (pi/2)*(H0(x)-Y0(x))   (H0 Struve, Y0 Neumann function)
# u -> ln(2/x)-gamma for x << 1 and u -> 1/x for x >> 1.
# f = -du/dx is the force in units of U0/L.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import struve, y0, y1, jv, jn_zeros


def u_closed(x):
    return np.pi / 2 * (struve(0, x) - y0(x))


def f_closed(x):
    return np.pi / 2 * (struve(1, x) - y1(x)) - 1


def average_alternating(partial_sums):
    s = np.array(partial_sums, dtype=float)
    while len(s) > 1:
        s = (s[1:] + s[:-1]) / 2
    return s[0]


GL_X, GL_W = np.polynomial.legendre.leggauss(16)


def bessel_integral(order, kernel, r):
    """Integral over k from 0 to infinity of J_order(k r)*kernel(k)."""
    zeros = jn_zeros(order, 60)
    fine = np.concatenate(([0.0], zeros[0] * 2.0 ** -np.arange(40, -1, -1)))
    edges = np.concatenate((fine, zeros[1:]))
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    v = mid[:, None] + half[:, None] * GL_X
    panels = half * ((jv(order, v) * kernel(v / r)) @ GL_W)
    sums = np.cumsum(panels)[len(fine) - 2:]
    return average_alternating(sums[20:]) / r


def u_direct(x):
    return bessel_integral(0, lambda k: 1 / (1 + k), x)


# --- Fourier integral, Laplace integral and closed form agree; bounds hold
for x in (0.003, 0.03, 0.3, 1.0, 3.0, 30.0, 100.0):
    direct = u_direct(x)
    laplace = quad(lambda w: np.exp(w - x * np.exp(w))
                   / np.sqrt(1 + np.exp(2 * w)), -35, np.log(45 / x),
                   limit=300, epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(direct / u_closed(x) - 1) < 1e-7
    assert abs(laplace / direct - 1) < 1e-7
    log_law = np.log(2 / x) - np.euler_gamma
    assert log_law < direct < log_law + x
    assert 1 / x - 1 / x**3 < direct < 1 / x
    step = 1e-3 * x
    slope = (u_direct(x + step) - u_direct(x - step)) / (2 * step)
    assert abs(-slope / f_closed(x) - 1) < 1e-4
    assert f_closed(x) < min(1 / x, 1 / x**2)
assert abs(1e-4 * f_closed(1e-4) - 1) < 1e-3
assert abs(200.0**2 * f_closed(200.0) - 1) < 1e-3

# --- Field of the vortex current: Biot-Savart on the axis against k-space form
for height in (0.3, 2.0):
    def ring(w):
        s = np.exp(w)
        return s * f_closed(s) * s**2 / (s**2 + height**2)**1.5
    biot_savart = quad(ring, np.log(1e-8), np.log(2000), limit=300)[0]
    spectral = quad(lambda k: k * np.exp(-k * height) / (1 + k), 0, np.inf)[0]
    assert abs(biot_savart / spectral - 1) < 1e-5

# --- Fluxoid in a circle: current part plus enclosed flux equals one quantum
for x in (0.2, 1.0, 5.0):
    flux = quad(lambda s: 1 - s * u_closed(s), 0, x)[0]
    assert abs(x * f_closed(x) + flux - 1) < 1e-7


# --- Interaction energy from its definition, by real-space integration
def energy_parts(separation):
    """Kinetic and magnetic cross energies in units of U0."""
    c = separation / 2
    nodes, weights = np.polynomial.legendre.leggauss(240)
    mu, w_mu = 4 * (nodes + 1), 4 * weights
    nu, w_nu = np.pi / 2 * (nodes + 1), np.pi / 2 * weights
    ch, cs = np.cosh(mu)[:, None], np.cos(nu)[None, :]
    r1, r2 = c * (ch + cs), c * (ch - cs)
    area = 2 * r1 * r2 * w_mu[:, None] * w_nu[None, :]
    cosine = (r1**2 + r2**2 - separation**2) / (2 * r1 * r2)
    kinetic = np.sum(area * f_closed(r1) * f_closed(r2) * cosine)
    magnetic = np.sum(area * u_closed(r1) * (1 / r2 - u_closed(r2)))
    return kinetic / (2 * np.pi), magnetic / (2 * np.pi)


for x in (0.3, 1.0, 3.0):
    assert abs(sum(energy_parts(x)) / u_direct(x) - 1) < 5e-4
kinetic_1, magnetic_1 = energy_parts(1.0)


# --- Film of finite thickness, London equation solved through the thickness
def slab_response(k, d, lam):
    """mu0*g_k/Phi0 of a straight vortex, g the sheet stream function."""
    q = np.sqrt(k**2 + 1 / lam**2)
    t = np.tanh(q * d / 2)
    return (d / q**2 + 2 * t / (k * lam**2 * q**3 * (q * t + k))) / lam**2


k_test, d_test = 0.7, 1.0
grid = np.linspace(0, d_test / 2, 21)
solution = solve_bvp(
    lambda z, y: np.vstack((y[1], (k_test**2 + 1) * y[0] - 1 / k_test,
                            1 / k_test - y[0])),
    lambda a, b: np.array([a[1], b[1] + k_test * b[0], a[2]]),
    grid, np.ones((3, grid.size)), tol=1e-8)
assert solution.success
numeric = 2 * solution.y[2, -1] / k_test
assert abs(numeric / slab_response(k_test, d_test, 1.0) - 1) < 1e-6


def slab_length(d, lam):
    return lam / np.tanh(d / (2 * lam)) - d / 2


k_small = 1e-5
for d in (0.1, 0.3, 1.0):
    length = (2 / (k_small * slab_response(k_small, d, 1.0)) - 1) / k_small
    assert abs(length - slab_length(d, 1.0)) < 2e-4
    if d < 0.5:
        assert abs((2 / d - length) / (d / 3) - 1) < 0.02

# --- Worked example: rough typical values of a thin NbN film
d_nm, lam_nm, xi_nm = 10.0, 400.0, 5.0
T, Tc = 4.2, 12.0
width_um, gap_um = 1.0, 0.2
phi0 = const.h / (2 * const.e)
L_nm = 2 * lam_nm**2 / d_nm
L_um = L_nm / 1000
U0 = phi0**2 / (np.pi * const.mu_0 * L_um * 1e-6)
U0_meV = U0 / const.e * 1e3
F0_fN = U0 / (L_um * 1e-6) * 1e15


def force_slope(x):
    e = 1e-3
    return -np.log(f_closed(x * np.exp(e)) / f_closed(x * np.exp(-e))) / (2 * e)


x_mid = brentq(lambda x: force_slope(x) - 1.5, 0.01, 30)
xs = np.geomspace(0.01, 100, 4001)
gap_energy = np.min(1 / xs - np.log(2 / xs) + np.euler_gamma)
assert gap_energy > 0

print("Film thickness d = %.0f nm" % d_nm)
print("Penetration depth lambda = %.0f nm" % lam_nm)
print("Coherence length xi = %.0f nm" % xi_nm)
print("Temperature of use T = %.1f K; Tc = %.0f K" % (T, Tc))
print("Flux quantum Phi0 = %.5e Wb" % phi0)
print("Pearl length L = %.2f um" % L_um)
print("Energy scale U0 = %.2f meV = %.4e J" % (U0_meV, U0))
print("Force scale U0/L = %.4f fN" % F0_fN)
print("Columns: r | r/L | U | log law | 1/r law | F | pU | pF")
print("Units: um | 1 | meV | meV | meV | fN | 1 | 1")
print("pU = -dlnU/dlnr, pF = -dlnF/dlnr")
for r_um in (0.1, 1.0, 10.0, L_um, 100.0, 1000.0):
    x = r_um / L_um
    u, f = u_closed(x), f_closed(x)
    print("%7.1f | %.5f | %.3f | %.3f | %.3f | %.4g | %.3f | %.3f" % (
        r_um, x, U0_meV * u, U0_meV * (np.log(2 / x) - np.euler_gamma),
        U0_meV / x, F0_fN * f, x * f / u, force_slope(x)))
print("u(1) = %.4f, f(1) = %.4f" % (u_closed(1.0), f_closed(1.0)))
print("Force exponent is 1.5 at r/L = %.3f, r = %.1f um"
      % (x_mid, x_mid * L_um))
print("Least gap of energy asymptotes (1/r minus log) = %.4f U0" % gap_energy)
print("At r = L: kinetic part %.4f U0, magnetic part %.4f U0"
      % (kinetic_1, magnetic_1))

# --- Size of neglected effects
print("Thickness: change of L = %.4f %%"
      % (100 * (slab_length(d_nm, lam_nm) / L_nm - 1)))
print("Same change if d = lambda: %.1f %%"
      % (100 * (slab_length(1.0, 1.0) / 2 - 1)))
r_close = 100.0
u_slab = bessel_integral(
    0, lambda k: L_nm / 2 * k * slab_response(k, d_nm, lam_nm), r_close)
change = u_slab / u_closed(r_close / L_nm) - 1
assert abs(change) < 0.01
print("Thickness: change of U at r = 0.1 um = %.4f %%" % (100 * change))
print("Core: condensate depletion (xi/r)^2 at 0.1 um = %.2f %%"
      % (100 * (xi_nm / r_close)**2))
print("Thermal energy kT = %.4f meV; U0/kT = %.0f"
      % (const.k * T / const.e * 1e3, U0 / (const.k * T)))
print("Two-fluid rise of L from 0 K to T = %.2f %%"
      % (100 * (1 / (1 - (T / Tc)**4) - 1)))

# Narrow line: closed form against the alternating image sum
for y in (0.3, 1.0):
    n = np.arange(1, 81)
    images = -np.log(y) + np.cumsum((-1.0)**(n + 1) * np.log(y**2 + n**2))
    assert abs(average_alternating(images[20:])
               - np.log(1 / np.tanh(np.pi * y / 2))) < 1e-8
y_um = 3.0
line_meV = U0_meV * np.log(1 / np.tanh(np.pi * y_um / (2 * width_um)))
film_meV = U0_meV * u_closed(y_um / L_um)
print("Line width W = %.1f um, vortex spacing %.1f um:" % (width_um, y_um))
print("  U in line (stray field neglected) = %.5f meV; U in wide film = %.2f meV"
      % (line_meV, film_meV))

# Perfectly screening ground plane below the film
eta = gap_um / L_um
print("Ground plane at h = %.1f um: force with plane, without, ratio" % gap_um)
for r_um in (10.0, 100.0, 1000.0):
    x = r_um / L_um
    f_plane = bessel_integral(
        1, lambda k: k / (k - np.expm1(-2 * k * eta)), x)
    assert abs(f_plane * x * (1 + 2 * eta) - 1) < 1e-3
    print("  r = %.0f um: %.5f fN, %.5f fN, %.2f"
          % (r_um, F0_fN * f_plane, F0_fN * f_closed(x),
             f_plane / f_closed(x)))

print("ALL CHECKS PASSED")
```

It prints:

```
Film thickness d = 10 nm
Penetration depth lambda = 400 nm
Coherence length xi = 5 nm
Temperature of use T = 4.2 K; Tc = 12 K
Flux quantum Phi0 = 2.06783e-15 Wb
Pearl length L = 32.00 um
Energy scale U0 = 211.26 meV = 3.3847e-20 J
Force scale U0/L = 1.0577 fN
Columns: r | r/L | U | log law | 1/r law | F | pU | pF
Units: um | 1 | meV | meV | meV | fN | 1 | 1
pU = -dlnU/dlnr, pF = -dlnF/dlnr
    0.1 | 0.00313 | 1243.746 | 1243.090 | 67602.250 | 337.4 | 0.169 | 1.003
    1.0 | 0.03125 | 763.017 | 756.652 | 6760.225 | 32.86 | 0.269 | 1.029
   10.0 | 0.31250 | 323.852 | 270.215 | 676.022 | 2.65 | 0.511 | 1.208
   32.0 | 1.00000 | 159.417 | 24.491 | 211.257 | 0.57 | 0.714 | 1.455
  100.0 | 3.12500 | 63.170 | -216.222 | 67.602 | 0.09095 | 0.899 | 1.762
 1000.0 | 31.25000 | 6.753 | -702.659 | 6.760 | 0.00108 | 0.998 | 1.994
u(1) = 0.7546, f(1) = 0.5389
Force exponent is 1.5 at r/L = 1.182, r = 37.8 um
Least gap of energy asymptotes (1/r minus log) = 0.8841 U0
At r = L: kinetic part 0.2157 U0, magnetic part 0.5389 U0
Thickness: change of L = -0.0104 %
Same change if d = lambda: -16.8 %
Thickness: change of U at r = 0.1 um = 0.0086 %
Core: condensate depletion (xi/r)^2 at 0.1 um = 0.25 %
Thermal energy kT = 0.3619 meV; U0/kT = 584
Two-fluid rise of L from 0 K to T = 1.52 %
Line width W = 1.0 um, vortex spacing 3.0 um:
  U in line (stray field neglected) = 0.03410 meV; U in wide film = 542.73 meV
Ground plane at h = 0.2 um: force with plane, without, ratio
  r = 10 um: 3.34375 fN, 2.65015 fN, 1.26
  r = 100 um: 0.33430 fN, 0.09095 fN, 3.68
  r = 1000 um: 0.03343 fN, 0.00108 fN, 30.96
ALL CHECKS PASSED
```
